# Bifurcation from a spherical to a cylindrical wafer shape

**The statement.** A free, flat, isotropic disc has radius $R$, thickness $h_s$, Young's modulus $E$ and Poisson's ratio $\nu$, with $-1<\nu<1$. A film on its upper face carries the force per length $f$, equal in all in-plane directions. Among quadratic deflections the sphere is stable up to

$$f_c=\frac{4Eh_s^3}{3(1-\nu^2)\sqrt{1+\nu}\,R^2}.$$

For $f>f_c$ the stable shape has two unequal principal curvatures, which obey

$$\kappa_1\kappa_2=\frac{16h_s^2}{(1+\nu)R^4},\qquad \kappa_1+\kappa_2=\frac{6f(1-\nu^2)}{Eh_s^2}.$$

The comments below supply the steps.

**Comment 1, on the premises.** The disc is a Kirchhoff plate in plane stress, with small strains and small slopes. Slopes enter the in-plane strain to second order. The film has no thickness and no stiffness of its own: it sits at $z=h_s/2$, and $f$ keeps its value while the shape changes. No support force, edge load or weight acts. Tension counts as $f>0$, and a curvature is positive when the film lies on the concave side.

**Comment 2, on "quadratic deflections".** The general quadratic deflection also contains a term in $xy$. The axes can be turned until that term vanishes, and neither the round disc nor the isotropic film force changes under this rotation. Hence

$$w=\tfrac12(\kappa_1x^2+\kappa_2y^2)$$

covers every quadratic shape up to a rigid motion. The strain at height $z$ is

$$\varepsilon_{ij}(z)=\varepsilon^0_{ij}-z\,\partial_i\partial_jw,\qquad \varepsilon^0_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i+\partial_iw\,\partial_jw),$$

where $u_i$ is the in-plane displacement of the midplane.

**Comment 3, on the energy of bending.** The elastic energy density in plane stress is quadratic in the strain. Its cross term between $\varepsilon^0$ and curvature is odd in $z$ and integrates to zero across the thickness. The part quadratic in curvature gives, per area,

$$\frac D2(\kappa_1^2+\kappa_2^2+2\nu\kappa_1\kappa_2),\qquad D=\frac{Eh_s^3}{12(1-\nu^2)}.$$

**Comment 4, on the work of the film.** Straining a layer of constant force $f$ costs $f(\varepsilon_{xx}+\varepsilon_{yy})$ per area, taken at $z=h_s/2$. This is

$$f(\varepsilon^0_{xx}+\varepsilon^0_{yy})-M(\kappa_1+\kappa_2),\qquad M=\tfrac12fh_s.$$

The second part drives the bending. The first part compresses the midplane, and one has to ask whether it also shifts the bifurcation. It does not. Put

$$\varepsilon^0_{ij}=\tilde\varepsilon_{ij}-\frac{f(1-\nu)}{Eh_s}\delta_{ij}.$$

The terms linear in $\tilde\varepsilon$ then cancel between the stretching energy and the film work. What remains is the stretching energy of $\tilde\varepsilon$ alone and the constant $-f^2(1-\nu)/(Eh_s)$, which does not depend on shape. The subtracted strain is uniform, so an in-plane displacement can produce it, and $\tilde\varepsilon$ is subject to the same compatibility condition as $\varepsilon^0$.

**Comment 5, on why the disc must stretch.** Eliminating $u_i$ from the strains gives

$$\partial_y^2\tilde\varepsilon_{xx}+\partial_x^2\tilde\varepsilon_{yy}-2\partial_x\partial_y\tilde\varepsilon_{xy}=-K,\qquad K=\kappa_1\kappa_2.$$

With $K\neq0$ the strain $\tilde\varepsilon$ cannot vanish everywhere. With one curvature equal to zero it can. This is the origin of the preference for a cylinder.

For fixed $w$, the stretching energy is a convex quadratic function of $u_i$. Its minimum is therefore the state in which the forces per length $N_{ij}$ belonging to $\tilde\varepsilon$ are in equilibrium and exert no traction on the free edge, $N_{rr}=N_{r\theta}=0$ at $r=R$. These $N_{ij}$ are the combined forces of disc and film. Equilibrium is met by a stress function $\chi$ with $N_{xx}=\partial_y^2\chi$, $N_{yy}=\partial_x^2\chi$ and $N_{xy}=-\partial_x\partial_y\chi$. Hooke's law turns compatibility into

$$\nabla^4\chi=-Eh_sK.$$

The right side is constant and the edge is a circle, so $\chi$ depends on $r$ alone, even when $\kappa_1\neq\kappa_2$. The solution that is regular at the centre and free at the edge is

$$\chi=-\frac{Eh_sK}{16}\left(\frac{r^4}4-\frac{R^2r^2}2\right).$$

It gives

$$N_{rr}=\frac{\chi'}{r}=\frac{Eh_sK}{16}(R^2-r^2),\qquad N_{\theta\theta}=\chi''=\frac{Eh_sK}{16}(R^2-3r^2).$$

For $K>0$ the centre is in tension and the rim in hoop compression, measured from the uniform state of Comment 4.

**Comment 6, on the coefficient of the stretching energy.** The energy per area at a point is

$$\frac{1}{2Eh_s}\left[(N_{rr}+N_{\theta\theta})^2-2(1+\nu)N_{rr}N_{\theta\theta}\right].$$

Let $\xi=r^2/R^2$, which is uniformly distributed over the area between 0 and 1. The sum $N_{rr}+N_{\theta\theta}$ is proportional to $1-2\xi$. With angle brackets for the mean over the area, the two averages needed are

$$\langle(1-2\xi)^2\rangle=1/3,\qquad \langle(1-\xi)(1-3\xi)\rangle=0.$$

The second one removes Poisson's ratio. The mean stretching energy per area is

$$\alpha K^2,\qquad \alpha=\frac{Eh_s}6\left(\frac{R^2}8\right)^2.$$

**Comment 7, on the two equations of the result.** Without the constant, the mean energy per area is

$$U=\frac D2(\kappa_1^2+\kappa_2^2+2\nu\kappa_1\kappa_2)+\alpha\kappa_1^2\kappa_2^2-M(\kappa_1+\kappa_2).$$

Setting both derivatives to zero gives

$$D(\kappa_1+\nu\kappa_2)+2\alpha\kappa_1\kappa_2^2=M,\qquad D(\kappa_2+\nu\kappa_1)+2\alpha\kappa_1^2\kappa_2=M.$$

Their difference factorises:

$$(\kappa_1-\kappa_2)\left[D(1-\nu)-2\alpha\kappa_1\kappa_2\right]=0.$$

Either the shape is spherical, or the bracket vanishes. In the second case

$$\kappa_1\kappa_2=\frac{D(1-\nu)}{2\alpha}=\frac{16h_s^2}{(1+\nu)R^4}.$$

Half the sum of the two equations is

$$\left[\frac{D(1+\nu)}2+\alpha\kappa_1\kappa_2\right](\kappa_1+\kappa_2)=M.$$

With the product just found, the bracket becomes $D$, whence

$$\kappa_1+\kappa_2=\frac MD=\frac{6f(1-\nu^2)}{Eh_s^2}.$$

**Comment 8, on the critical force.** The unequal branch meets the sphere where $\kappa_1=\kappa_2=\kappa_c$. The product fixes

$$\kappa_c=\frac{4h_s}{\sqrt{1+\nu}\,R^2},$$

and the sum, $2\kappa_c=6f_c(1-\nu^2)/(Eh_s^2)$, gives the stated $f_c$. The edge then stands above the centre by $\kappa_cR^2/2=2h_s/\sqrt{1+\nu}$. The bifurcation thus occurs at a deflection set by the disc's thickness and Poisson's ratio.

**Comment 9, on which branch is stable.** Stationary points need not be minima. Let $\lambda=f/f_c$ and write

$$\kappa_1=\kappa_c(p+q),\qquad \kappa_2=\kappa_c(p-q).$$

Since $2\alpha\kappa_c^2=D(1-\nu)$ and $M/D=2\kappa_c\lambda$, the energy becomes

$$\frac{U}{D\kappa_c^2}=g=(1+\nu)p^2+(1-\nu)q^2+\frac{1-\nu}{2}(p^2-q^2)^2-4\lambda p.$$

The stationary conditions are

$$q\left[1-(p^2-q^2)\right]=0,\qquad (1+\nu)p+(1-\nu)p(p^2-q^2)=2\lambda.$$

*Sphere, $q=0$.* Here $(1+\nu)p+(1-\nu)p^3=2\lambda$. The left side rises steadily with $p$, so each load has one sphere, and $p=1$ belongs to $\lambda=1$. The mixed second derivative vanishes, $\partial_p^2g$ is positive, and

$$\partial_q^2g=2(1-\nu)(1-p^2).$$

The sphere is a minimum for $0<\lambda<1$ and a saddle for $\lambda>1$.

*Unequal curvatures, $q\neq0$.* Here $p^2-q^2=1$ and therefore $p=\lambda$, $q=\pm\sqrt{\lambda^2-1}$. These points are real and distinct from the sphere for $\lambda>1$. There $\partial_q^2g=4(1-\nu)q^2>0$, and the determinant of second derivatives is

$$\partial_p^2g\,\partial_q^2g-(\partial_p\partial_qg)^2=16(1-\nu)q^2>0.$$

Both points are minima. They have equal energy, because $g$ is even in $q$. As $g$ grows without bound at large $|p|$ or $|q|$, a lowest point exists, and for $\lambda>1$ it is this pair. The two signs of $q$ are the same shape turned by a right angle. Any other rotation also leaves the energy unchanged, so the premises do not select the direction of the axis.

**Comment 10, on the word "cylindrical".** Taking $\kappa_1$ as the larger curvature,

$$\kappa_{1,2}=\kappa_c\left(\lambda\pm\sqrt{\lambda^2-1}\right),\qquad \frac{\kappa_2}{\kappa_1}=\left(\lambda-\sqrt{\lambda^2-1}\right)^2.$$

Just above $f_c$ the shape is a slightly unequal dome. The smaller curvature stays positive at every finite load and tends to zero as $\lambda\to\infty$, while $\kappa_1$ approaches $M/D$. The cylinder is the limit of the branch. For compressive films, reversing $f$ and both curvatures leaves $U$ unchanged, so the same bifurcation occurs at $f=-f_c$.

**Comment 11, on reading a force from the mean curvature.** For small $\lambda$ the cubic term of the sphere drops out, and $\kappa=6f(1-\nu)/(Eh_s^2)$, which is Stoney's formula. Let $f_{\rm St}$ be the force this formula assigns to the mean curvature $p\kappa_c$. Then $f_{\rm St}=(1+\nu)pf_c/2$, and

$$\frac{f_{\rm St}}{f}=\frac{1+\nu}{1+\nu+(1-\nu)p^2}\quad(\lambda\le1),\qquad \frac{f_{\rm St}}{f}=\frac{1+\nu}{2}\quad(\lambda\ge1).$$

The ratio falls from 1 to $(1+\nu)/2$ at the bifurcation and stays there. Beyond it, the force follows from the sum of the curvatures as $f=Eh_s^2(\kappa_1+\kappa_2)/[6(1-\nu^2)]$.

**Comment 12, on what "stable" and "critical" refer to.** The energy was minimised over all in-plane displacements but over quadratic $w$ alone. Pointwise normal equilibrium would require $D\nabla^4w=N_{ij}\partial_i\partial_jw$. For the sphere the left side is zero, while the right side is $Eh_s\kappa^3(R^2-2r^2)/8$. This averages to zero over the disc but does not vanish at each point. Thus $f_c$ is the critical force of the quadratic family, and stability means stability within it.

**Comment 13, on using an isotropic formula for silicon.** Take a disc cut perpendicular to a body diagonal of the cubic cell. Let $\mathbf t$ and $\mathbf s$ be perpendicular unit vectors in that plane, with components along the cube axes. For every azimuth

$$\sum_it_i^4=\frac12,\qquad \sum_it_i^2s_i^2=\frac16,\qquad \sum_it_i^3s_i=0.$$

With the anisotropy $J=S_{11}-S_{12}-S_{44}/2$, a unit stress along $\mathbf t$ gives the strain $S_{12}+S_{44}/2+J\sum t_i^4$ along $\mathbf t$, the strain $S_{12}+J\sum t_i^2s_i^2$ along $\mathbf s$, and the in-plane shear $J\sum t_i^3s_i$. The response in the plane is therefore isotropic, with

$$\frac1E=\frac{S_{11}+S_{12}}2+\frac{S_{44}}4,\qquad -\frac\nu E=\frac{S_{11}+5S_{12}}6-\frac{S_{44}}{12}.$$

The compliances follow from the cubic stiffnesses:

$$S_{11}=\frac{C_{11}+C_{12}}{(C_{11}-C_{12})(C_{11}+2C_{12})},\quad S_{12}=\frac{-C_{12}}{(C_{11}-C_{12})(C_{11}+2C_{12})},\quad S_{44}=\frac1{C_{44}}.$$

**Numerical illustration: nickel on a thin silicon disc.** A silicon disc of this orientation has a diameter of 25 mm and a thickness of 30 µm. The compiled values $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa and $C_{44}=$ 79.51 GPa (Oses 2018) give $E=$ 169 GPa and $\nu=$ 0.262. An electroplated nickel film of thickness 250 nm carries an assumed uniform tensile stress of 400 MPa, so that $f=$ 100 N/m.

| Quantity | Value |
|---|---|
| Critical force $f_c$ | 37.2 N/m |
| Curvature $\kappa_c$ at the bifurcation | 0.684 m⁻¹ |
| Load ratio $\lambda=f/f_c$ | 2.69 |
| Larger curvature $\kappa_1$ | 3.54 m⁻¹ |
| Smaller curvature $\kappa_2$ | 0.132 m⁻¹ |
| Ratio $\kappa_2/\kappa_1$ | 0.0372 |
| Largest edge slope $\kappa_1R$ | 0.0443 |

The load ratio exceeds 1, so the model disc has left the sphere. At the assumed stress, the bifurcation is reached at a nickel thickness of 93.0 nm. Stoney's formula applied to the mean curvature would return 63.1 N/m, whereas the sum rule returns the 100 N/m put in.